# Why zero-phase supercurrent needs more than broken time reversal: verification in Python

```python
"""Equilibrium supercurrent at zero phase difference in a Josephson junction.

Result under test: I(phi) = (2e/hbar) dF/dphi vanishes at phi = 0 whenever some
symmetry maps the Bogoliubov-de Gennes matrix H(phi) onto H(-phi).  Time reversal T
is one such symmetry; with a Zeeman field the others must be broken as well.
Symbols: phi = phase(right) - phase(left); Px, Py = mirrors x->-x, y->-y;
sx, sy, sz = spin rotations by pi; Bx, By, Bz = Zeeman energies; Vx, Vy = potentials
asymmetric in x, y; alpha = Rashba, beta = linear Dresselhaus coupling; current along x,
taken as the [100] crystal axis (the Dresselhaus term has another form along [110]).
Nambu basis: (electron, time-reversed hole), so singlet pairing is a plain number.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag
from scipy.optimize import brentq

S0 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])


def kron3(a, b, c):
    return np.kron(a, np.kron(b, c))


def normal_hamiltonian(middle, ny, t, mu, alpha, beta, field, potential=None):
    """Square lattice; middle[x] = 1 where the Zeeman field acts; alpha, beta per spacing."""
    nx = len(middle)
    hop_x = -t * S0 - 0.5j * (alpha * SY + beta * SX)
    hop_y = -t * S0 + 0.5j * (alpha * SX + beta * SY)
    bonds = kron3(np.eye(nx, k=1), np.eye(ny), hop_x)
    bonds = bonds + kron3(np.eye(nx), np.eye(ny, k=1), hop_y)
    zeeman = field[0] * SX + field[1] * SY + field[2] * SZ
    h = bonds + bonds.conj().T + kron3(np.diag(middle), np.eye(ny), zeeman)
    h = h + (4 * t - mu) * np.eye(2 * nx * ny)
    if potential is not None:
        h = h + np.kron(np.diag(potential.ravel()), S0)
    return h


def hole_block(h):
    flip = np.kron(np.eye(len(h) // 2), SY)
    return -flip @ h.conj() @ flip


def bdg(h, gap_sites):
    d = np.diag(np.repeat(gap_sites, 2))
    return np.block([[h, d], [d.conj(), hole_block(h)]])


def junction(h, n_lead_sites, gap, phi):
    """BdG matrix and its phase derivative; phases -phi/2 (left) and +phi/2 (right)."""
    n = len(h) // 2
    pair = np.zeros(n, dtype=complex)
    pair[:n_lead_sites] = gap * np.exp(-0.5j * phi)
    pair[n - n_lead_sites:] = gap * np.exp(0.5j * phi)
    side = np.zeros(n)
    side[:n_lead_sites] = -0.5
    side[n - n_lead_sites:] = 0.5
    d = np.diag(np.repeat(1j * side * pair, 2))
    zero = np.zeros_like(d)
    return bdg(h, pair), np.block([[zero, d], [d.conj(), zero]])


def free_energy(matrix, kt):
    e = np.linalg.eigvalsh(matrix)
    return -0.5 * kt * np.sum(np.logaddexp(e / (2 * kt), -e / (2 * kt)))


def slope(matrix, derivative, kt):
    e, u = np.linalg.eigh(matrix)
    change = np.real(np.sum(u.conj() * (derivative @ u), axis=0))
    return -0.25 * np.sum(np.tanh(e / (2 * kt)) * change)


# ---------- small lattice, energies in units of the hopping t ----------
NY, NLEAD, NMID = 3, 3, 4
GAP, KT = 0.4, 0.05
MIDDLE = np.array([0.0] * NLEAD + [1.0] * NMID + [0.0] * NLEAD)
NX = len(MIDDLE)
PROFILE_X = np.zeros(NX)
PROFILE_X[NLEAD:NLEAD + NMID] = [0.5, -0.2, 0.1, 0.3]
PROFILE_Y = np.array([0.5, 0.1, -0.3])


def small_normal(alpha, beta, switches):
    bx, by, bz, vx, vy = switches
    pot = vx * PROFILE_X[:, None] + vy * MIDDLE[:, None] * PROFILE_Y[None, :]
    return normal_hamiltonian(MIDDLE, NY, 1.0, 2.6, alpha, beta,
                              (0.25 * bx, 0.3 * by, 0.35 * bz), pot)


# thermodynamic slope against finite difference and against actual particle flow
h_all = small_normal(0.5, 0.2, (1, 1, 1, 1, 1))
m0, dm0 = junction(h_all, NLEAD * NY, GAP, 0.8)
slope_op = slope(m0, dm0, KT)
step = 1e-3
slope_fd = (free_energy(junction(h_all, NLEAD * NY, GAP, 0.8 + step)[0], KT)
            - free_energy(junction(h_all, NLEAD * NY, GAP, 0.8 - step)[0], KT)) / (2 * step)
assert abs(slope_op - slope_fd) < 1e-6
energies, vectors = np.linalg.eigh(m0)
fermi = 0.5 * (1 - np.tanh(energies / (2 * KT)))
electrons = vectors[:len(h_all)]
density = (electrons.conj() * fermi) @ electrons.T      # <c_i^dagger c_j>
cut = 2 * NY * (NLEAD + 2)
flow = -2 * np.imag(np.sum(h_all[:cut, cut:] * density[:cut, cut:]))
assert abs(flow - 2 * slope_op) < 1e-10

# random Hamiltonians with and without time reversal
rng = np.random.default_rng(4)
random_protected, random_free, even_error = 0.0, [], 0.0
for _ in range(5):
    r = rng.normal(size=(20, 20)) + 1j * rng.normal(size=(20, 20))
    r = 0.25 * (r + r.conj().T)
    r_sym = 0.5 * (r - hole_block(r))
    random_protected = max(random_protected, abs(slope(*junction(r_sym, 3, GAP, 0.0), KT)))
    random_free.append(abs(slope(*junction(r, 3, GAP, 0.0), KT)))
    even_error = max(even_error, abs(free_energy(junction(r_sym, 3, GAP, 0.9)[0], KT)
                                     - free_energy(junction(r_sym, 3, GAP, -0.9)[0], KT)))
assert random_protected < 1e-11 and even_error < 1e-11 and max(random_free) > 1e-5

# sixteen candidate operations that can reverse phi
operations = []
spins = [("", S0), ("sx ", 1j * SX), ("sy ", 1j * SY), ("sz ", 1j * SZ)]
for (name, spin), use_py, anti in itertools.product(spins, (0, 1), (0, 1)):
    mirror_x = np.eye(NX) if anti else np.fliplr(np.eye(NX))
    mirror_y = np.fliplr(np.eye(NY)) if use_py else np.eye(NY)
    matrix = kron3(mirror_x, mirror_y, spin @ (1j * SY) if anti else spin)
    label = name + ("" if anti else "Px ") + ("Py " if use_py else "") + ("T" if anti else "")
    operations.append((label.strip(), np.kron(np.eye(2), matrix), anti))


def reverses_phase(h, operation):
    _, s, anti = operation
    plus = junction(h, NLEAD * NY, GAP, 0.7)[0]
    minus = junction(h, NLEAD * NY, GAP, -0.7)[0]
    image = s @ (plus.conj() if anti else plus) @ s.conj().T
    return np.max(np.abs(image - minus)) < 1e-12


TERMS = ["Bx", "By", "Bz", "Vx", "Vy"]
rashba_table = []
for op in operations:
    if reverses_phase(small_normal(0.5, 0, (0,) * 5), op):
        broken = [TERMS[i] for i in range(5)
                  if not reverses_phase(small_normal(0.5, 0, tuple(np.eye(5)[i])), op)]
        rashba_table.append((op[0], broken))
assert len(rashba_table) == 4 and all("By" in b for _, b in rashba_table)


def rule_allows(alpha, beta, switches):
    bx, by, bz, vx, vy = switches
    if alpha and beta:
        return bool(bx or by or (bz and (vx or vy)))
    if alpha:
        return bool(by or (vy and (bz or (bx and vx))))
    if beta:
        return bool(bx or (vy and (bz or (by and vx))))
    return False


h_plain = small_normal(0, 0, (0,) * 5)
reference = max(slope(*junction(h_plain, NLEAD * NY, GAP, p), KT)
                for p in np.linspace(0.1, 3.1, 25))
largest_forbidden, smallest_allowed, count_allowed, count_all = 0.0, np.inf, 0, 0
anomalous = {}
for alpha, beta in ((0, 0), (0.5, 0), (0, 0.2), (0.5, 0.2)):
    for sw in itertools.product((0, 1), repeat=5):
        h = small_normal(alpha, beta, sw)
        ratio = abs(slope(*junction(h, NLEAD * NY, GAP, 0.0), KT)) / reference
        anomalous[(alpha, beta, sw)] = ratio
        protected = any(reverses_phase(h, op) for op in operations)
        allowed = rule_allows(alpha, beta, sw)
        if alpha or beta:
            assert protected != allowed
        count_all += 1
        if allowed:
            count_allowed += 1
            smallest_allowed = min(smallest_allowed, ratio)
        else:
            largest_forbidden = max(largest_forbidden, ratio)
assert largest_forbidden < 1e-10
assert smallest_allowed > 1e-7

# one single row of sites: hidden symmetry when the field lies along the Rashba axis
def single_row(field):
    h = normal_hamiltonian(MIDDLE, 1, 1.0, 3.1, 0.5, 0, field, PROFILE_X[:, None])
    return abs(slope(*junction(h, NLEAD, GAP, 0.0), KT)) / reference


row_by, row_bxby = single_row((0, 0.3, 0)), single_row((0.25, 0.3, 0))
assert row_by < 1e-10 and row_bxby > 1e-7


# ---------- long leads: Matsubara Green functions ----------
def green_slope(ny, t, mu, alpha, field, gap, n_mid, n_lead, kt, n_freq):
    """Return the function phi -> dF/dphi for a strip with n_lead slices per lead."""
    m = 2 * ny
    lead = normal_hamiltonian([0, 0], ny, t, mu, alpha, 0, field)
    mid = normal_hamiltonian([1, 1], ny, t, mu, alpha, 0, field)
    w = block_diag(lead[:m, m:], hole_block(lead[:m, m:]))
    wd = w.conj().T
    h_lead = bdg(lead[:m, :m], gap * np.ones(ny))
    h_mid = bdg(mid[:m, :m], np.zeros(ny))
    one = np.eye(2 * m)
    z = (1j * np.pi * kt * (2 * np.arange(n_freq) + 1))[:, None, None] * one
    left = np.linalg.inv(z - h_lead)
    right = left.copy()
    for _ in range(n_lead - 1):
        left = np.linalg.inv(z - h_lead - wd @ left @ w)
        right = np.linalg.inv(z - h_lead - w @ right @ wd)
    for _ in range(n_mid):
        left = np.linalg.inv(z - h_mid - wd @ left @ w)
    tau = np.repeat([1.0, -1.0], m)
    difference = tau[:, None] - tau[None, :]

    def d_free_energy(phi):
        g = right * np.exp(0.5j * phi * difference)
        loop = left @ w @ g @ wd
        d_loop = left @ w @ (0.5j * difference * g) @ wd
        solved = np.linalg.solve(one - loop, d_loop)
        return kt * np.real(np.trace(solved, axis1=1, axis2=2).sum())
    return d_free_energy


check = green_slope(NY, 1.0, 2.6, 0.5, (0, 0.3, 0), GAP, NMID, NLEAD, KT, 400)
h_by = small_normal(0.5, 0, (0, 1, 0, 0, 0))
for p in (0.0, 0.8, 2.0):
    assert abs(check(p) - slope(*junction(h_by, NLEAD * NY, GAP, p), KT)) < 1e-8

# ---------- worked example: rough typical values, energies in meV, lengths in nm ----------
# The 10 nm mesh is coarse: phi0 comes out about 19% above its continuum value of 0.032 rad,
# and the critical current more than 20% below its continuum value of about 11.4 nA.
mass, spacing, rows, slices = 0.03, 10.0, 5, 40
rashba, g_factor, field_t, temp = 30.0, 15.0, 0.5, 2.0
gap_pb, mu = 1.3, 11.0
length = slices * spacing
kinetic = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e21      # meV nm^2
hop = kinetic / spacing**2
kt = const.k * temp / const.e * 1e3
mu_b = const.physical_constants["Bohr magneton in eV/T"][0] * 1e3
zeeman = 0.5 * g_factor * mu_b * field_t
to_na = 2 * const.e / const.hbar * const.e * 1e-3 * 1e9                # nA per meV


def example(alpha, field, n_lead=150):
    return green_slope(rows, hop, mu, alpha / spacing, field, gap_pb, slices, n_lead, kt, 32)


def phase_zero(function):
    return brentq(function, -0.6, 0.6, xtol=1e-13)


full = example(rashba, (0, zeeman, 0))
phi0 = phase_zero(full)
phi_grid = np.linspace(0, 2 * np.pi, 121)
critical = max(full(p) for p in phi_grid)
assert abs(phase_zero(example(rashba, (0, zeeman, 0), 110)) - phi0) < 1e-5
phi0_reversed = phase_zero(example(rashba, (0, -zeeman, 0)))
assert abs(phi0 + phi0_reversed) < 1e-8
current_bx = example(rashba, (zeeman, 0, 0))(0.0)
current_no_soc = example(0.0, (0, zeeman, 0))(0.0)
assert abs(current_bx) < 1e-9 * critical and abs(current_no_soc) < 1e-9 * critical
assert abs(full(0.0)) > 1e-4 * critical

# Fermi points of the infinite strip with the field on, then the two-branch formula
m = 2 * rows
two = normal_hamiltonian([1, 1], rows, hop, mu, rashba / spacing, 0, (0, zeeman, 0))
h0, w0 = two[:m, :m], two[:m, m:]
w_inv = np.linalg.inv(w0)
companion = np.block([[np.zeros((m, m)), np.eye(m)], [-w_inv @ w0.conj().T, -w_inv @ h0]])
lam, vec = np.linalg.eig(companion)
right_movers, left_movers = [], []
for l, v in zip(lam, vec.T):
    if abs(abs(l) - 1) < 1e-7:
        psi = v[:m] / np.linalg.norm(v[:m])
        velocity = 2 * np.real(psi.conj() @ (1j * spacing * l * w0) @ psi)   # hbar v, meV nm
        (right_movers if velocity > 0 else left_movers).append((np.angle(l) / spacing, velocity))
right_movers.sort()
left_movers.sort(reverse=True)
assert len(right_movers) == 2 and len(left_movers) == 2
pair_momentum = [a[0] + b[0] for a, b in zip(right_movers, left_movers)]
inverse_speed = [1 / a[1] + 1 / abs(b[1]) for a, b in zip(right_movers, left_movers)]
omega = np.pi * kt * (2 * np.arange(200) + 1)
andreev = (np.sqrt(omega**2 + gap_pb**2) - omega) / gap_pb


def branch_slope(phi):
    total = 0.0
    for q, s in zip(pair_momentum, inverse_speed):
        z = andreev**2 * np.exp(-omega * length * s + 1j * (phi - q * length))
        total += 2 * kt * np.sum(np.imag(z / (1 + z)))
    return total


phi0_branch = phase_zero(branch_slope)
critical_branch = max(branch_slope(p) for p in phi_grid)
# the branch formula drops normal reflection, of relative order gap / kinetic energy
assert abs(phi0_branch / phi0 - 1) < 0.15
assert abs(critical_branch / critical - 1) < 0.15

# weak Rashba coupling: cubic law
phi_weak = [phase_zero(example(a, (0, zeeman, 0))) for a in (2.5, 5.0)]
cubic_ratio = phi_weak[1] / phi_weak[0]
assert abs(cubic_ratio - 8) < 0.5

# sizes of neglected effects (rough inputs for a thin Pb film)
orbital_per_nm = 2 * const.e * field_t * length * 1e-9 * 1e-9 / const.hbar
film, penetration, bulk_field, t_c, band_gap = 10.0, 40.0, 0.08, 7.2, 400.0
film_field = 2 * np.sqrt(6) * penetration / film * bulk_field
field_loss = 1 - np.sqrt(1 - (field_t / film_field)**2)
thermal_loss = 1 - np.tanh(1.74 * np.sqrt(t_c / temp - 1))
width = (rows + 1) * spacing
k_cont = np.sqrt(mu / kinetic - (np.pi / width)**2)
e_lat = 2 * hop * (1 - np.cos(np.pi / (rows + 1)))
k_lat = np.arccos(1 - (mu - e_lat) / (2 * hop)) / spacing

print(f"Slope dF/dphi at 0.8 rad: {slope_op:.6f} t; half the particle flow: {flow / 2:.6f} t")
print(f"Random H with T: largest |dF/dphi| at 0: {random_protected:.1e} t")
print(f"Random H without T: largest |dF/dphi| at 0: {max(random_free):.1e} t")
print("Operations protecting I(0)=0 with Rashba coupling, and terms that break each:")
for label, broken in rashba_table:
    print(f"  {label}: {', '.join(broken)}")
print(f"Combinations tested: {count_all}; allowed by the rules: {count_allowed}")
print(f"Largest forbidden |I(0)|/Iref: {largest_forbidden:.1e}")
print(f"Smallest allowed |I(0)|/Iref: {smallest_allowed:.1e}")
for sw in ((1, 0, 0, 0, 0), (0, 1, 0, 0, 0), (0, 0, 1, 0, 0), (0, 0, 1, 0, 1),
           (1, 0, 0, 1, 0), (1, 0, 0, 1, 1)):
    label = "+".join(n for n, s in zip(TERMS, sw) if s)
    print(f"  Rashba, {label}: |I(0)|/Iref = {anomalous[(0.5, 0, sw)]:.2e}")
print(f"Single row, By: {row_by:.1e}; Bx+By: {row_bxby:.2e} (|I(0)|/Iref)")
print(f"Example inputs: mass {mass} m_e, Rashba {rashba} meV nm, g {g_factor}, gap {gap_pb} meV")
print(f"  field {field_t} T, temperature {temp} K, Fermi level {mu} meV above unconfined band bottom")
print(f"  length {length:.0f} nm, hard-wall width {width:.0f} nm, lattice spacing {spacing:.0f} nm")
print(f"Hopping {hop:.3f} meV; kT {kt:.4f} meV; Zeeman energy {zeeman:.4f} meV")
for i in range(2):
    print(f"Branch {i + 1}: k_R {right_movers[i][0]:.6f}, k_L {left_movers[i][0]:.6f} 1/nm, "
          f"hbar v_R {right_movers[i][1]:.1f} meV nm")
    print(f"  pair momentum {pair_momentum[i]:.3e} 1/nm, phase Q L {pair_momentum[i] * length:.4f} rad")
print(f"Anomalous phase, full lattice: {phi0:.5f} rad = {np.degrees(phi0):.3f} deg")
print(f"Anomalous phase, branch formula: {phi0_branch:.5f} rad")
print(f"Anomalous phase, reversed field: {phi0_reversed:.5f} rad")
print(f"I(0), full lattice: {full(0.0) * to_na:.4f} nA")
print(f"Critical current: lattice {critical * to_na:.3f} nA, branch formula {critical_branch * to_na:.3f} nA")
print(f"Controls |I(0)|: field along current {abs(current_bx) * to_na:.1e} nA, "
      f"no Rashba {abs(current_no_soc) * to_na:.1e} nA")
print(f"Weak Rashba 2.5 and 5 meV nm: phases {phi_weak[0]:.3e}, {phi_weak[1]:.3e} rad; ratio {cubic_ratio:.3f}")
print(f"Neglected: orbital phase between the contacts per nm of height offset {orbital_per_nm:.3f} rad")
print(f"  offset whose orbital phase equals the spin phase: {abs(phi0) / orbital_per_nm:.4f} nm")
print(f"  Zeeman/gap: Pb (g=2) {mu_b * field_t / gap_pb:.3f}, channel under contacts {zeeman / gap_pb:.3f}")
print(f"  rough Pb film: thickness {film:.0f} nm, bulk penetration depth {penetration:.0f} nm, "
      f"bulk critical field {bulk_field} T")
print(f"  film critical field {film_field:.2f} T; gap loss by field {100 * field_loss:.1f} %")
print(f"  gap loss by temperature (Tc {t_c} K): {100 * thermal_loss:.2f} %")
print(f"  nonparabolicity, Fermi level / rough band gap {band_gap:.0f} meV: {mu / band_gap:.3f}")
print(f"  Fermi wavenumber without Rashba: lattice {k_lat:.5f}, continuum {k_cont:.5f} 1/nm")
print("finished without a failed check")
```

It prints:

```
Slope dF/dphi at 0.8 rad: -0.002664 t; half the particle flow: -0.002664 t
Random H with T: largest |dF/dphi| at 0: 4.6e-17 t
Random H without T: largest |dF/dphi| at 0: 1.3e-02 t
Operations protecting I(0)=0 with Rashba coupling, and terms that break each:
  T: Bx, By, Bz
  sx Px: By, Bz, Vx
  sy Py T: By, Vy
  sz Px Py: Bx, By, Vx, Vy
Combinations tested: 128; allowed by the rules: 69
Largest forbidden |I(0)|/Iref: 2.9e-15
Smallest allowed |I(0)|/Iref: 1.4e-04
  Rashba, Bx: |I(0)|/Iref = 2.00e-16
  Rashba, By: |I(0)|/Iref = 2.85e-02
  Rashba, Bz: |I(0)|/Iref = 9.74e-16
  Rashba, Bz+Vy: |I(0)|/Iref = 4.38e-03
  Rashba, Bx+Vx: |I(0)|/Iref = 5.54e-16
  Rashba, Bx+Vx+Vy: |I(0)|/Iref = 8.28e-04
Single row, By: 8.4e-16; Bx+By: 7.95e-04 (|I(0)|/Iref)
Example inputs: mass 0.03 m_e, Rashba 30.0 meV nm, g 15.0, gap 1.3 meV
  field 0.5 T, temperature 2.0 K, Fermi level 11.0 meV above unconfined band bottom
  length 400 nm, hard-wall width 60 nm, lattice spacing 10 nm
Hopping 12.700 meV; kT 0.1723 meV; Zeeman energy 0.2171 meV
Branch 1: k_R 0.068632, k_L -0.070786 1/nm, hbar v_R 181.9 meV nm
  pair momentum -2.154e-03 1/nm, phase Q L -0.8615 rad
Branch 2: k_R 0.093552, k_L -0.091237 1/nm, hbar v_R 186.9 meV nm
  pair momentum 2.315e-03 1/nm, phase Q L 0.9260 rad
Anomalous phase, full lattice: 0.03773 rad = 2.162 deg
Anomalous phase, branch formula: 0.03798 rad
Anomalous phase, reversed field: -0.03773 rad
I(0), full lattice: -0.3405 nA
Critical current: lattice 8.849 nA, branch formula 8.967 nA
Controls |I(0)|: field along current 6.7e-15 nA, no Rashba 3.2e-15 nA
Weak Rashba 2.5 and 5 meV nm: phases 1.665e-05, 1.341e-04 rad; ratio 8.056
Neglected: orbital phase between the contacts per nm of height offset 0.608 rad
  offset whose orbital phase equals the spin phase: 0.0621 nm
  Zeeman/gap: Pb (g=2) 0.022, channel under contacts 0.167
  rough Pb film: thickness 10 nm, bulk penetration depth 40 nm, bulk critical field 0.08 T
  film critical field 1.57 T; gap loss by field 5.2 %
  gap loss by temperature (Tc 7.2 K): 0.73 %
  nonparabolicity, Fermi level / rough band gap 400 meV: 0.028
  Fermi wavenumber without Rashba: lattice 0.07941, continuum 0.07694 1/nm
finished without a failed check
```
